# One-Loop Electron Vertex: Numerator Reduction and the Form Factors

## The result

An electron of mass $m$ absorbs momentum $q=p'-p$ from an external electromagnetic field. Write $M=mc$, measure four-momenta in kg m/s, and use the metric $(+,-,-,-)$, so that $p^2=p'^2=M^2$. Between on-shell spinors, which satisfy $\not p\,u(p)=Mu(p)$ and $\bar u(p')\not p'=M\bar u(p')$, the one-loop vertex has the form

$$
\bar u(p')\Gamma^\mu u(p)=\bar u(p')\left[\gamma^\mu F_1(q^2)+\frac{i\sigma^{\mu\nu}q_\nu}{2M}F_2(q^2)\right]u(p), \tag{1}
$$

with $\sigma^{\mu\nu}=\tfrac i2[\gamma^\mu,\gamma^\nu]$ and

$$
F_1=1+\frac{\alpha}{2\pi}\int_{xyz}\left[\ln\frac{\Delta_0}{\Delta}+\frac{A(q^2)}{\Delta}-\frac{A(0)}{\Delta_0}\right],\qquad
F_2=\frac{\alpha}{2\pi}\int_{xyz}\frac{2M^2z(1-z)}{\Delta}. \tag{2}
$$

Here $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$, $\int_{xyz}=\int_0^1dx\,dy\,dz\,\delta(x+y+z-1)$, and

$$
\begin{aligned}
A(q^2)&=(1-x)(1-y)q^2+(1-4z+z^2)M^2,\\
\Delta&=-xy\,q^2+(1-z)^2M^2+z\lambda^2,\qquad \Delta_0=\Delta|_{q^2=0}.
\end{aligned} \tag{3}
$$

The regulator $\lambda$ is a small photon mass times $c$. For real on-shell momenta $p\cdot p'\ge M^2$, so $q^2=2M^2-2p\cdot p'\le0$; the integrals (2) continue the form factors analytically beyond this range, and we take $q^2<4M^2$. Since $xy\le(1-z)^2/4$, $\Delta$ is then positive for $\lambda>0$ and both integrals are real. Above $4M^2$, $\Delta$ can change sign, and it must be read as $\Delta-i\epsilon$.

## The diagram and its contraction

Let the electron lines inside the loop carry $k$ and $k'=k+q$; the photon carries $p-k$. In Feynman gauge each vertex is $-ig\gamma^\mu$ with $g^2=e^2/(\varepsilon_0\hbar c)=4\pi\alpha$. The propagators are $i(\not k+M)/(k^2-M^2)$ and $-ig_{\nu\rho}/[(p-k)^2-\lambda^2]$, with $+i\epsilon$ understood in each denominator. With the external vertex factor removed, the constants multiply to $(-ig)^2\,i\,i\,(-i)=-ig^2$, so

$$
\delta\Gamma^\mu=-ig^2\!\int\!\frac{d^4k}{(2\pi)^4}\,
\frac{\gamma^\nu(\not k'+M)\gamma^\mu(\not k+M)\gamma_\nu}{(k^2-M^2)(k'^2-M^2)[(k-p)^2-\lambda^2]}. \tag{4}
$$

At large $k$ this diverges logarithmically. We subtract the same expression with $\lambda$ replaced by a large $\Lambda$ (Pauli–Villars regularization). The difference falls off two powers of $k$ faster and converges, which permits four-dimensional algebra and shifts of $k$.

Moving $\gamma^\nu$ to the right with $\gamma^\nu\not a=2a^\nu-\not a\gamma^\nu$, and using $\gamma^\nu\gamma_\nu=4$, gives in succession

$$
\begin{aligned}
\gamma^\nu\not a\gamma_\nu&=2\not a-4\not a=-2\not a,\\
\gamma^\nu\not a\not b\gamma_\nu&=2\not b\not a+2\not a\not b=4a\cdot b,\\
\gamma^\nu\not a\not b\not c\gamma_\nu&=2\not b\not c\not a-4(b\cdot c)\not a=-2\not c\not b\not a.
\end{aligned} \tag{5}
$$

The last equality uses $2b\cdot c=\not b\not c+\not c\not b$. The numerator of (4) is therefore $-2K^\mu$, where

$$
K^\mu=\not k\gamma^\mu\not k'+M^2\gamma^\mu-2M(k+k')^\mu. \tag{6}
$$

## Combining the denominators

For denominators with positive imaginary parts, $1/D_j=-i\int_0^\infty ds_j\,e^{is_jD_j}$. Multiply three of these and set $s_j=Sx_j$ with $\sum_j x_j=1$. The measure supplies $S^2dS$, and $(-i)^3\int_0^\infty S^2e^{iSD}dS=2/D^3$. Hence

$$
\frac1{D_1D_2D_3}=2\int_{xyz}\frac1{(xD_1+yD_2+zD_3)^3}. \tag{7}
$$

The same steps for two factors give $1/(D_1D_3)=\int_0^1dz\,[(1-z)D_1+zD_3]^{-2}$. With the denominators of (4) in order,

$$
xD_1+yD_2+zD_3=k^2+2k\cdot(yq-zp)+yq^2+zM^2-(1-z)M^2-z\lambda^2. \tag{8}
$$

Put $\ell=k+yq-zp$, so that (8) equals $\ell^2-\Delta$ with

$$
\Delta=(yq-zp)^2-yq^2+(1-2z)M^2+z\lambda^2. \tag{9}
$$

From $p'^2=(p+q)^2=M^2$ follows $p\cdot q=-q^2/2$, so $(yq-zp)^2=(y^2+yz)q^2+z^2M^2$. The coefficient of $q^2$ becomes $-y(1-y-z)=-xy$, and that of $M^2$ becomes $(1-z)^2$. This is the $\Delta$ of (3).

## Reducing the numerator

In (6) we insert

$$
k=\ell-yq+zp,\qquad k'=\ell+(1-y)q+zp. \tag{10}
$$

Terms odd in $\ell$ integrate to zero. By Lorentz invariance $\ell^\alpha\ell^\beta$ may be replaced by $g^{\alpha\beta}\ell^2/4$; the factor follows from taking the trace. The quadratic term is thus $\tfrac14\ell^2\gamma^\alpha\gamma^\mu\gamma_\alpha=-\tfrac12\ell^2\gamma^\mu$.

For the rest we use the spinor equations; an arrow denotes equality between $\bar u(p')$ and $u(p)$. On the right, $\not p$ becomes $M$. On the left, $\not p=\not p'-\not q$ becomes $M-\not q$, and $-y-z=-(1-x)$. Therefore

$$
\not k\gamma^\mu\not k'\big|_{\ell=0}\to[zM-(1-x)\not q]\,\gamma^\mu\,[zM+(1-y)\not q]. \tag{11}
$$

Three products are needed. First, $\not q\to M-M=0$, so $\not q\gamma^\mu\not q=2q^\mu\not q-q^2\gamma^\mu\to-q^2\gamma^\mu$. The other two follow by moving $\not p'$ to the left or $\not p$ to the right:

$$
\begin{aligned}
\gamma^\mu\not q&\to\gamma^\mu\not p'-M\gamma^\mu\to2p'^\mu-2M\gamma^\mu,\\
\not q\gamma^\mu&\to M\gamma^\mu-\not p\gamma^\mu\to2M\gamma^\mu-2p^\mu.
\end{aligned} \tag{12}
$$

Expanding (11), with $2-x-y=1+z$, gives

$$
\begin{aligned}
\not k\gamma^\mu\not k'|_{\ell=0}\to{}&\gamma^\mu\left[z^2M^2-2z(1+z)M^2+(1-x)(1-y)q^2\right]\\
&+2zM\left[(1-y)p'^\mu+(1-x)p^\mu\right].
\end{aligned} \tag{13}
$$

Let $P=p+p'$, so $p'=(P+q)/2$ and $p=(P-q)/2$. The second line of (13) is $zM(1+z)P^\mu+zM(x-y)q^\mu$. The last term of (6) is

$$
-2M[(1-2y)q+2zp]^\mu=-2M[zP+(x-y)q]^\mu, \tag{14}
$$

because $1-2y-z=x-y$. Adding everything,

$$
\begin{aligned}
K^\mu\to{}&\gamma^\mu\left[-\tfrac12\ell^2+(1-x)(1-y)q^2+(1-2z-z^2)M^2\right]\\
&+Mz(z-1)P^\mu+M(z-2)(x-y)q^\mu.
\end{aligned} \tag{15}
$$

The denominator and the integration region are symmetric under $x\leftrightarrow y$, so the $q^\mu$ term integrates to zero. This is what current conservation requires: the other structures vanish when contracted with $q_\mu$, but $q^\mu q_\mu=q^2$ does not vanish in general.

Half the difference of the two lines of (12) gives the Gordon identity,

$$
i\sigma^{\mu\nu}q_\nu=\tfrac12(\not q\gamma^\mu-\gamma^\mu\not q)\to2M\gamma^\mu-P^\mu. \tag{16}
$$

Replace $P^\mu$ in (15) by $2M\gamma^\mu-i\sigma^{\mu\nu}q_\nu$. The mass coefficient of $\gamma^\mu$ becomes $1-2z-z^2+2z(z-1)=1-4z+z^2$, and

$$
K^\mu\to\gamma^\mu\left[-\tfrac12\ell^2+A(q^2)\right]+\frac{i\sigma^{\mu\nu}q_\nu}{2M}\,2M^2z(1-z). \tag{17}
$$

## Integrating over the loop momentum

For $\Delta>0$ the poles in $\ell^0$ allow the rotation $\ell^0=i\ell_4$, which gives $\ell^2=-s$ with $s=\ell_E^2$ and $d^4\ell=i\,d^4\ell_E\to i\pi^2s\,ds$. Then

$$
\int\!\frac{d^4\ell}{(2\pi)^4}\frac1{(\ell^2-\Delta)^3}
=-\frac{i}{16\pi^2}\int_0^\infty\!\frac{s\,ds}{(s+\Delta)^3}=-\frac{i}{32\pi^2\Delta}. \tag{18}
$$

Let $\Delta_\Lambda$ be $\Delta$ with $\lambda\to\Lambda$. An antiderivative of $s^2/(s+\Delta)^3$ is $\ln(s+\Delta)+2\Delta/(s+\Delta)-\Delta^2/[2(s+\Delta)^2]$. Its constants $3/2$ at $s=0$ cancel in the subtraction:

$$
\int\!\frac{d^4\ell}{(2\pi)^4}\left[\frac{\ell^2}{(\ell^2-\Delta)^3}-\frac{\ell^2}{(\ell^2-\Delta_\Lambda)^3}\right]=\frac{i}{16\pi^2}\ln\frac{\Delta_\Lambda}{\Delta}. \tag{19}
$$

The total prefactor of $K^\mu$ is $(-ig^2)(2)(-2)=4ig^2$. It multiplies $-\tfrac12\cdot i/(16\pi^2)$ in the logarithmic term and $-i/(32\pi^2\Delta)$ in the others. Both products contain $g^2/(8\pi^2)=\alpha/(2\pi)$, so

$$
\begin{aligned}
\delta F_1&=\frac{\alpha}{2\pi}\int_{xyz}\left[\ln\frac{\Delta_\Lambda}{\Delta}+A\left(\frac1\Delta-\frac1{\Delta_\Lambda}\right)\right],\\
\delta F_2&=\frac{\alpha}{2\pi}\int_{xyz}2M^2z(1-z)\left(\frac1\Delta-\frac1{\Delta_\Lambda}\right).
\end{aligned} \tag{20}
$$

As $\Lambda\to\infty$, $\delta F_2$ becomes the $F_2$ of (2), whereas $\delta F_1$ grows logarithmically.

## Why the subtraction is at zero momentum transfer

The external electrons also have self-energy corrections. With the mass counterterm chosen to keep the pole at $M$, the propagator residue is $Z_2=1+\delta Z_2$, where $\delta Z_2=d\Sigma/d\not p$ at $\not p=M$. Each external leg contributes $\sqrt{Z_2}$, so to this order $F_1=1+\delta F_1(q^2)+\delta Z_2$.

The self-energy diagram is

$$
-i\Sigma=-g^2\int\!\frac{d^4k}{(2\pi)^4}\frac{4M-2\not k}{(k^2-M^2)[(k-p)^2-\lambda^2]}-(\lambda\to\Lambda). \tag{21}
$$

The two-factor formula and $k=\ell+zp$ give the denominator $(\ell^2-D)^2$, with $D=(1-z)M^2+z\lambda^2-z(1-z)p^2$. Rotating as before, the subtracted integral of $(\ell^2-D)^{-2}$ is $i\ln(D_\Lambda/D)/(16\pi^2)$, and

$$
\Sigma=\frac{\alpha}{2\pi}\int_0^1dz\,(2M-z\not p)\ln\frac{D_\Lambda}{D}. \tag{22}
$$

On shell $D=\Delta_0$ and, since $p^2=\not p^2$, $dD/d\not p=-2z(1-z)M$. Hence

$$
\delta Z_2=\frac{\alpha}{2\pi}\int_0^1\!dz\left[-z\ln\frac{\Delta_{0\Lambda}}{\Delta_0}+2z(1-z)(2-z)M^2\left(\frac1{\Delta_0}-\frac1{\Delta_{0\Lambda}}\right)\right]. \tag{23}
$$

At $q^2=0$ the integrand of $\delta F_1$ depends on $z$ alone, and the $x,y$ integration gives a factor $1-z$. Thus $\delta F_1(0)+\delta Z_2=(\alpha/2\pi)[J(\lambda)-J(\Lambda)]$, where

$$
J(\lambda)=\int_0^1dz\left[-(1-2z)\ln\frac{\Delta_0}{M^2}+\frac{(1-z)(1-z^2)M^2}{\Delta_0}\right]. \tag{24}
$$

Here $(1-4z+z^2)+2z(2-z)=1-z^2$ was used. Since $1-2z$ is the derivative of $z(1-z)$, which vanishes at both ends, integration by parts gives

$$
J=\int_0^1dz\,\frac{1-z}{\Delta_0}\left[z\lambda^2-2z(1-z)M^2+(1-z^2)M^2\right]=\int_0^1dz\,(1-z)=\frac12. \tag{25}
$$

The square bracket is $\Delta_0$ itself. So $J$ does not depend on the photon mass, and $\delta Z_2=-\delta F_1(0)$. This one-loop Ward identity ensures $F_1(0)=1$: the charge is not changed by the vertex and leg corrections together. In $\delta F_1(q^2)-\delta F_1(0)$ the heavy-photon terms vanish as $\Lambda\to\infty$, leaving (2).

By (16), $\gamma^\mu$ already contains $i\sigma^{\mu\nu}q_\nu/(2M)$. The magnetic coupling at small $q$ is therefore proportional to $F_1(0)+F_2(0)=1+F_2(0)$, and $F_2(0)$ is the anomalous magnetic moment relative to the Dirac value.

## Small photon mass

Set $w=1-z$, $x=w\xi$ and $y=w(1-\xi)$, so that the measure is $w\,dw\,d\xi$. For spacelike transfer write $q^2=-Q^2=-4M^2\sinh^2(\theta/2)$. At $\lambda=0$ the factors $w^2$ cancel in $F_2$, and $\int_0^12z\,dz=1$. With $\xi=(1+v)/2$,

$$
F_2\to\frac{\alpha}{2\pi}\int_0^1\frac{dv}{\cosh^2(\theta/2)-v^2\sinh^2(\theta/2)}=\frac{\alpha}{2\pi}\frac{\theta}{\sinh\theta}. \tag{26}
$$

This tends to $\alpha/(2\pi)$ at $q=0$. A nonzero $\lambda$ lowers that value by the relative amount $2\lambda^2\int_0^1dz\,z^2/\Delta_0$. For small $\lambda$ the region near $w=0$ dominates, and $\int_0^\infty dw/(M^2w^2+\lambda^2)=\pi/(2M\lambda)$ gives a deficit $\pi\lambda/M$.

$F_1$ behaves differently. Near $w=0$, $A(q^2)\to q^2-2M^2=-2M^2\cosh\theta$ and $A(0)\to-2M^2$. The integral $\int w\,dw/(aw^2+\lambda^2)$ contains $a^{-1}\ln(M/\lambda)$, with $a=M^2-\xi(1-\xi)q^2$. The $\xi$ integral is the one in (26), so

$$
F_1-1=-\frac{\alpha}{\pi}(\theta\coth\theta-1)\ln\frac M\lambda+\text{terms finite as }\lambda\to0. \tag{27}
$$

For $q\ne0$, $F_1$ alone has no massless-photon limit. The one-loop result is a small correction when both the logarithmic term and the finite terms in (27) are much less than one; lowering $\lambda$ at fixed $q\ne0$ eventually violates the first condition.

For small $q^2$, differentiate (2) at $q^2=0$ and use $\int_0^1\xi(1-\xi)d\xi=1/6$:

$$
M^2F_1'(0)=\frac{\alpha}{2\pi}\int_0^1\!w\,dw\left[\frac{M^2(1-w+\frac{w^2}3)}{\Delta_0}+\frac{M^4w^2(-2+2w+w^2)}{6\Delta_0^2}\right]. \tag{28}
$$

With $L=\ln(M/\lambda)$, the singular terms give $L-\tfrac13(L-\tfrac12)$ as $\lambda\to0$. The others give $\int_0^1(-\tfrac23+\tfrac w2)dw=-\tfrac5{12}$. Hence $M^2F_1'(0)\to(\alpha/3\pi)(L-\tfrac38)$.

## An electron with momentum transfer $m_ec$

Take $Q=M=2.7309\times10^{-22}$ kg m/s and $\lambda=10^{-3}M$. At the sample point $(x,y,z)=(0.2,0.3,0.5)$,

$$
\begin{aligned}
A/M^2&=-(0.8)(0.7)+1-2+0.25=-1.31,\\
\Delta/M^2&=0.06+0.25+0.5\times10^{-6}=0.3100005,
\end{aligned} \tag{29}
$$

and $2z(1-z)=0.5$. Integration over all parameters gives $-0.07602$ for the logarithmic part of $F_1$ and $-3.77179$ for the rational part. With $\alpha/(2\pi)=0.00116141$,

$$
\begin{aligned}
F_1-1&=0.00116141\,(-0.07602-3.77179)=-0.004469,\\
F_2&=0.00116141\times0.858325=0.000997.
\end{aligned} \tag{30}
$$

Here $\theta=0.96242$, and the massless limit of the $F_2$ integral is $\theta/\sinh\theta=0.860818$, about 0.3% above the value used in (30).

Lowering $\lambda$ to $10^{-5}M$ changes $F_1-1$ to $-0.007583$, a shift of $-0.003114$. Equation (27), with $\theta\coth\theta-1=0.29123$, predicts $-2(0.00116141)(0.29123)\ln100=-0.003115$. Meanwhile $F_2$ rises only from $0.000997$ to $0.001000$.

The numerical check also evaluates the regulated loop directly, without Feynman parameters, at $\lambda=0.5M$ and $\Lambda=3M$. At the continued point $q^2=M^2$, reached with imaginary spatial momenta, it gives $\delta F_1=0.82748$ in units of $\alpha/(2\pi)$, against $0.82745$ from (20); both methods give $0.37981$ for $\delta F_2$.

## Table of computed values

```
alpha = 0.0072973526 (dimensionless)
alpha/(2 pi) = 0.0011614097 (dimensionless)
M = m_e c = Q = 2.73092453e-22 kg m/s
q^2/M^2 = -1.0, lambda/M = 1.0e-03 (dimensionless)
lambda = 2.73092453e-25 kg m/s
sample x, y, z = 0.2, 0.3, 0.5 (dimensionless)
sample A/M^2 = -1.310000 (dimensionless)
sample 2z(1-z) = 0.500000 (dimensionless)
sample Delta/M^2 = 0.31000050 (dimensionless)
F1 log integral = -0.07602152 (dimensionless)
F1 rational integral = -3.77178686 (dimensionless)
F1 total integral = -3.84780839 (dimensionless)
F2 integral = 0.85832465 (dimensionless)
F1 - 1 = -0.004468882 (dimensionless)
F1 = 0.995531118 (dimensionless)
F2 = 0.000996867 (dimensionless)
theta = 0.96242365 (dimensionless)
theta/sinh(theta) = 0.86081788 (dimensionless)
theta coth(theta)-1 = 0.29122682 (dimensionless)
Q/M, lambda/M, F1-1, F2 (all dimensionless)
0.0, 1e-03, 0.000000000, 0.001157792
0.0, 1e-05, 0.000000000, 0.001161373
0.3, 1e-03, -0.000449807, 0.001140758
0.3, 1e-05, -0.000766338, 0.001144261
1.0, 1e-03, -0.004468882, 0.000996867
1.0, 1e-05, -0.007583051, 0.000999733
3.0, 1e-03, -0.022918106, 0.000512023
3.0, 1e-05, -0.038211369, 0.000513127
loop test lambda/M, Lambda/M = 0.5, 3.0 (dimensionless)
q^2/M^2, direct F1,F2, formula F1,F2 (units alpha/(2 pi))
1.0, 0.827484, 0.379813, 0.827449, 0.379813
2.5, 1.999730, 0.498377, 1.999736, 0.498378
direct delta Z2 = -0.2989206 alpha/(2 pi)
unrenormalized delta F1(0) = 0.2989206 alpha/(2 pi)
slope test lambda/M = 1e-04 (dimensionless)
M^2 dF1/dq^2 at zero = 5.8903448 alpha/(2 pi)
small-lambda slope formula = 5.8902269 alpha/(2 pi)
relative deficit of F2(0) = 3.13800846e-04 (dimensionless)
pi lambda/M = 3.14159265e-04 (dimensionless)
```
